# Depolarisation field in short-circuited ferroelectric hafnia with a dielectric interlayer: verification in Python

```python
"""
Depolarisation field of a short-circuited ferroelectric/dielectric stack.

Result under test: E_f = -N P, with
    N = t_d / (eps0 * (eps_f * t_d + eps_d * t_f)).
E_f : field in the ferroelectric film, positive along +z
P   : film polarisation without its linear background response
t_f, eps_f : film thickness and background relative permittivity
t_d, eps_d : interlayer thickness and relative permittivity
Also tested: free interface charge, field energy, and the relaxed
polarisation of a uniform Landau film with E_f = a P + b P^3.
The reference side is a discretised Poisson equation with both
electrodes at zero potential. SI units are used internally.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.optimize import minimize_scalar

NM = 1e-9
MV_CM = 1e8          # one MV/cm in V/m
UC_CM2 = 1e-2        # one microcoulomb/cm^2 in C/m^2
CELLS = 40           # cells per layer in the Poisson solver


def poisson(layers, sheet_charges=None):
    """Solve Gauss's law for layers (thickness, permittivity, P).

    sheet_charges maps k to the free charge between layers k and k+1.
    Returns cell widths, fields, displacements and field energy/area.
    """
    width = np.repeat([layer[0] / CELLS for layer in layers], CELLS)
    eps = eps0 * np.repeat([layer[1] for layer in layers], CELLS)
    pol = np.repeat([layer[2] for layer in layers], CELLS)
    c = eps / width
    matrix = (np.diag(c[:-1] + c[1:])
              - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1))
    charge = -np.diff(pol)               # bound charge at cell borders
    for k, value in (sheet_charges or {}).items():
        charge[(k + 1) * CELLS - 1] += value
    potential = np.zeros(len(width) + 1)
    potential[1:-1] = np.linalg.solve(matrix, charge)
    field = -np.diff(potential) / width
    energy = 0.5 * np.sum(eps * field**2 * width)
    return width, field, eps * field + pol, energy


def depol_factor(t_d, t_f, eps_d, eps_f):
    return t_d / (eps0 * (eps_f * t_d + eps_d * t_f))


# Round model parameters
t_f, eps_f = 10 * NM, 30.0
t_d, eps_d = 0.5 * NM, 10.0
P0 = 10 * UC_CM2
E_c = 1 * MV_CM
compensated = 0.8

# Fields at fixed polarisation
N = depol_factor(t_d, t_f, eps_d, eps_f)
E_f = -N * P0
E_d = N * P0 * t_f / t_d
C_f, C_d = eps0 * eps_f / t_f, eps0 * eps_d / t_d
D = P0 * C_d / (C_f + C_d)
U = 0.5 * N * P0**2 * t_f
film, inter = (t_f, eps_f, P0), (t_d, eps_d, 0.0)
_, field, disp, energy = poisson([film, inter])
assert np.allclose(field[:CELLS], E_f, rtol=1e-8)
assert np.allclose(field[CELLS:], E_d, rtol=1e-8)
assert np.allclose(disp, D, rtol=1e-8)
assert np.isclose(energy, U, rtol=1e-8)

# The field follows from the numerical derivative of the field energy
dP = 1e-3 * P0
U_plus = poisson([(t_f, eps_f, P0 + dP), inter])[3]
U_minus = poisson([(t_f, eps_f, P0 - dP), inter])[3]
assert np.isclose(-(U_plus - U_minus) / (2 * dP * t_f), E_f, rtol=1e-7)

# Ideal electrodes alone give no field
assert np.max(np.abs(poisson([film])[1])) < 1.0

# Dividing the interlayer between both sides leaves the film field alone
split = poisson([(0.3 * t_d, eps_d, 0.0), film, (0.7 * t_d, eps_d, 0.0)])
assert np.allclose(split[1][CELLS:2 * CELLS], E_f, rtol=1e-8)

# Thin and thick interlayer limits
t_thin, t_thick = 1e-4 * t_f, 1e5 * t_f
E_thin_num = poisson([film, (t_thin, eps_d, 0.0)])[1][0]
assert np.isclose(E_thin_num, -P0 * t_thin / (eps0 * eps_d * t_f), rtol=1e-3)
E_limit = -P0 / (eps0 * eps_f)
E_thick_num = poisson([film, (t_thick, eps_d, 0.0)])[1][0]
assert np.isclose(E_thick_num, E_limit, rtol=1e-4)
E_thin = -P0 * t_d / (eps0 * eps_d * t_f)

# Free charge at the inner interface
sigma = -compensated * P0
E_f_sigma = -N * (P0 + sigma)
E_d_sigma = -E_f_sigma * t_f / t_d
field_sigma = poisson([film, inter], {0: sigma})[1]
assert np.allclose(field_sigma[:CELLS], E_f_sigma, rtol=1e-7)
assert np.allclose(field_sigma[CELLS:], E_d_sigma, rtol=1e-7)
field_full = poisson([film, inter], {0: -P0})[1]
assert np.max(np.abs(field_full)) < 1.0

# Landau film: coefficients from P0 and the intrinsic coercive field
a = -1.5 * np.sqrt(3) * E_c / P0
b = -a / P0**2
turn = minimize_scalar(lambda p: (a * p + b * p**3) / E_c,
                       bounds=(0, P0), method="bounded",
                       options={"xatol": 1e-10})
assert np.isclose(turn.fun, -1.0, rtol=1e-7)


def relaxed_polarisation(thickness):
    """Minimise Landau energy plus field energy from the Poisson solver."""
    def total_energy(p):
        landau = t_f * (a * p**2 / 2 + b * p**4 / 4)
        return landau + poisson([(t_f, eps_f, p),
                                 (thickness, eps_d, 0.0)])[3]
    return minimize_scalar(total_energy, bounds=(0, 1.5 * P0),
                           method="bounded", options={"xatol": 1e-10}).x


def landau_formula(thickness):
    n = depol_factor(thickness, t_f, eps_d, eps_f)
    return P0 * np.sqrt(1 - n / abs(a))


# The minimiser resolves P only to about the root of machine precision
P_s = landau_formula(t_d)
assert np.isclose(relaxed_polarisation(t_d), P_s, rtol=1e-5)
landau_product = abs(a) * eps0 * eps_f
assert landau_product < 1
t_crit = abs(a) * eps0 * eps_d * t_f / (1 - landau_product)
assert np.isclose(relaxed_polarisation(0.9 * t_crit),
                  landau_formula(0.9 * t_crit), rtol=1e-4)
assert relaxed_polarisation(1.5 * t_crit) < 1e-4 * P0
E_f_s = -N * P_s
E_d_s = -E_f_s * t_f / t_d

print("INPUTS")
print(f"film thickness t_f = {t_f / NM:.1f} nm")
print(f"film background permittivity eps_f = {eps_f:.1f} (relative)")
print(f"interlayer thickness t_d = {t_d / NM:.2f} nm")
print(f"interlayer permittivity eps_d = {eps_d:.1f} (relative)")
print(f"polarisation without interlayer P0 = {P0 / UC_CM2:.2f} uC/cm^2")
print(f"intrinsic coercive field E_c = {E_c / MV_CM:.2f} MV/cm")
print("FIXED POLARISATION P = P0")
print(f"eps_f*t_d + eps_d*t_f = {(eps_f * t_d + eps_d * t_f) / NM:.1f} nm")
print(f"depolarisation factor N = {N:.4e} m/F")
print(f"areal capacitance C_f = {C_f / UC_CM2:.3f} uF/cm^2")
print(f"areal capacitance C_d = {C_d / UC_CM2:.3f} uF/cm^2")
print(f"film field E_f = {E_f / MV_CM:.4f} MV/cm")
print(f"film field E_f, converted = {E_f * NM:.5f} V/nm")
print(f"interlayer field E_d = {E_d / MV_CM:.3f} MV/cm")
print(f"E_f*t_f = {E_f * t_f:.4f} V")
print(f"E_d*t_d = {E_d * t_d:.4f} V")
print(f"film-side electrode charge D = {D / UC_CM2:.3f} uC/cm^2")
print(f"screened fraction D/P0 = {D / P0:.4f} (dimensionless)")
print(f"field energy per area U = {U:.5f} J/m^2")
print(f"film field from Poisson solver = {field[0] / MV_CM:.4f} MV/cm")
print(f"thin-interlayer estimate of E_f = {E_thin / MV_CM:.4f} MV/cm")
print(f"thick-interlayer limit of E_f = {E_limit / MV_CM:.4f} MV/cm")
print("INTERLAYER THICKNESS VARIED, P = P0")
for t_nm in (0.0, 0.25, 0.5, 1.0, 2.0):
    value = -depol_factor(t_nm * NM, t_f, eps_d, eps_f) * P0 / MV_CM
    print(f"t_d = {t_nm:.2f} nm: E_f = {value + 0.0:.4f} MV/cm")
print("INTERFACE CHARGE, P = P0")
print(f"interface charge sigma = {sigma / UC_CM2:.2f} uC/cm^2")
print(f"film field with sigma = {E_f_sigma / MV_CM:.4f} MV/cm")
print(f"interlayer field with sigma = {E_d_sigma / MV_CM:.3f} MV/cm")
print("RELAXED POLARISATION, sigma = 0")
print(f"Landau coefficient a = {a:.4e} m/F")
print(f"Landau coefficient b = {b:.4e} m^5/(F C^2)")
print(f"ratio N/|a| = {N / abs(a):.4f} (dimensionless)")
print(f"relaxed polarisation P_s = {P_s / UC_CM2:.3f} uC/cm^2")
print(f"ratio P_s/P0 = {P_s / P0:.4f} (dimensionless)")
print(f"relaxed film field = {E_f_s / MV_CM:.4f} MV/cm")
print(f"relaxed film field, converted = {E_f_s * NM:.5f} V/nm")
print(f"relaxed interlayer field = {E_d_s / MV_CM:.3f} MV/cm")
print(f"|a|*eps0*eps_f = {landau_product:.4f} (dimensionless)")
print(f"critical interlayer thickness t_crit = {t_crit / NM:.3f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS
film thickness t_f = 10.0 nm
film background permittivity eps_f = 30.0 (relative)
interlayer thickness t_d = 0.50 nm
interlayer permittivity eps_d = 10.0 (relative)
polarisation without interlayer P0 = 10.00 uC/cm^2
intrinsic coercive field E_c = 1.00 MV/cm
FIXED POLARISATION P = P0
eps_f*t_d + eps_d*t_f = 115.0 nm
depolarisation factor N = 4.9105e+08 m/F
areal capacitance C_f = 2.656 uF/cm^2
areal capacitance C_d = 17.708 uF/cm^2
film field E_f = -0.4910 MV/cm
film field E_f, converted = -0.04910 V/nm
interlayer field E_d = 9.821 MV/cm
E_f*t_f = -0.4910 V
E_d*t_d = 0.4910 V
film-side electrode charge D = 8.696 uC/cm^2
screened fraction D/P0 = 0.8696 (dimensionless)
field energy per area U = 0.02455 J/m^2
film field from Poisson solver = -0.4910 MV/cm
thin-interlayer estimate of E_f = -0.5647 MV/cm
thick-interlayer limit of E_f = -3.7647 MV/cm
INTERLAYER THICKNESS VARIED, P = P0
t_d = 0.00 nm: E_f = 0.0000 MV/cm
t_d = 0.25 nm: E_f = -0.2627 MV/cm
t_d = 0.50 nm: E_f = -0.4910 MV/cm
t_d = 1.00 nm: E_f = -0.8688 MV/cm
t_d = 2.00 nm: E_f = -1.4118 MV/cm
INTERFACE CHARGE, P = P0
interface charge sigma = -8.00 uC/cm^2
film field with sigma = -0.0982 MV/cm
interlayer field with sigma = 1.964 MV/cm
RELAXED POLARISATION, sigma = 0
Landau coefficient a = -2.5981e+09 m/F
Landau coefficient b = 2.5981e+11 m^5/(F C^2)
ratio N/|a| = 0.1890 (dimensionless)
relaxed polarisation P_s = 9.006 uC/cm^2
ratio P_s/P0 = 0.9006 (dimensionless)
relaxed film field = -0.4422 MV/cm
relaxed film field, converted = -0.04422 V/nm
relaxed interlayer field = 8.844 MV/cm
|a|*eps0*eps_f = 0.6901 (dimensionless)
critical interlayer thickness t_crit = 7.423 nm
ALL CHECKS PASSED
```
